# Why the electron-gas mass stays near m while Z falls: verification in Python

```python
"""Why the electron-gas mass m* stays near m although Z is well below one.

Result under test (G0W0 self-energy Sigma, T = 0, at the Fermi surface):
    (m/kF) dSigma/dk + dSigma/dE = S - B
S: l=1 part of statically screened exchange on the Fermi surface.
B: response of the screening medium to a shifted Fermi sphere.
Then m/m* = 1 + Z (S - B), with Z = 1/(1 - dSigma/dE).
Units: hbar = m = kF = 1, so energies are in units of 2 EF and
e^2 = alpha*rs with alpha = (4/(9 pi))^(1/3).
q, nu: momentum and imaginary frequency transfer; u = nu/q.
chi: positive Lindhard polarizability (both spins); W = v/(1 + v chi).
g: average of the bare Green function over the direction of q.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, dblquad

pi = np.pi
alpha = (4 / (9 * pi)) ** (1 / 3)


def chi(q, u):
    """Lindhard function at imaginary frequency nu = q*u."""
    c = 1 - q / 2
    log_term = np.log1p(2 * q / (u * u + c * c))
    angles = np.arctan2(1 + q / 2, u) + np.arctan2(c, u)
    full = (1 + (1 + u * u - q * q / 4) * log_term / (2 * q)
            - u * angles) / (2 * pi**2)
    # large-u expansion avoids loss of digits
    tail = 1 / (3 * pi**2 * (u * u + q * q / 4 + 0.6))
    return np.where(u > 1e3 * (1 + q), tail, full)


def screened(q, u, e2):
    return 1 / (q * q / (4 * pi * e2) + chi(q, u))


def log_parts(q, nu):
    """Real and imaginary part of ln[(A+q)/(A-q)], A = q^2/2 + i nu."""
    low, high = q * (q / 2 - 1), q * (q / 2 + 1)
    re = 0.5 * np.log1p(2 * q**3 / (nu**2 + low**2))
    im = np.arctan2(nu, high) - np.arctan2(nu, low)
    return re, im


def drag(q, nu):
    """Y: polarizability change i*Y for a unit shift of the sphere along q."""
    re, im = log_parts(q, nu)
    return (q * q / 2 * im + nu * re) / (pi**2 * q * q)


# ---------- quadrature nodes ----------
step = 0.05
t1 = np.arange(-2.8, 2.8 + step / 2, step)
unit_x = 1 / (1 + np.exp(-pi * np.sinh(t1)))
unit_rest = 1 / (1 + np.exp(pi * np.sinh(t1)))
unit_w = pi * np.cosh(t1) * unit_x * unit_rest * step
t2 = np.arange(-3.3, 2.2 + step / 2, step)
beyond = np.exp(pi / 2 * np.sinh(t2))
q = np.concatenate([2 * unit_x, 2 + beyond])[:, None]
wq = np.concatenate([2 * unit_w,
                     beyond * pi / 2 * np.cosh(t2) * step])[:, None]
ds = 0.25
u_grid = np.exp(np.arange(-20, 45, ds))[None, :]


def exchange_part(e2):
    """S, integrated over the Fermi surface with q^2 = 2 - 2x."""
    f = lambda p: p * (1 - p * p / 2) * float(screened(p, 0.0, e2))
    return quad(f, 0, 2, epsabs=1e-11, limit=200)[0] / (4 * pi**2)


def medium_part(e2):
    """B, from the shifted-sphere polarizability only."""
    nu = q * u_grid
    f = (screened(q, u_grid, e2) * drag(q, nu)) ** 2
    return np.sum(wq * q * q * nu * ds * f) / (4 * pi)


def self_energy_slopes(e2):
    """dSigma/dE and dSigma/dk by differentiating G0 in the definition."""
    nu = q * u_grid
    low, high = q * (q / 2 - 1), q * (q / 2 + 1)
    d_low, d_high = nu**2 + low**2, nu**2 + high**2
    re, _ = log_parts(q, nu)
    dg_dnu = (high / d_high - low / d_low) / (2 * q)
    dg_dk = (re + low * (1 - q) / d_low
             - high * (1 + q) / d_high) / (2 * q)
    dynamic = screened(q, u_grid, e2) - screened(q, 0.0, e2)
    weight = wq * q * q * nu * ds * dynamic / (2 * pi**3)
    slope_e = -np.sum(weight * dg_dnu)
    slope_k = exchange_part(e2) - np.sum(weight * dg_dk)
    return slope_e, slope_k


def sigma_imag(omega, e2):
    """Im Sigma(kF, i omega) by direct integration."""
    total = 0.0
    dist = q * u_grid
    pieces = [(omega + dist, dist, dist * ds),
              (omega * unit_x[None, :], omega * unit_rest[None, :],
               omega * unit_w[None, :])]
    for nu, gap, w in pieces:
        _, im = log_parts(q, nu)
        diff = screened(q, gap / q, e2) - screened(q, (nu + omega) / q, e2)
        total -= np.sum(wq * q * q * w * diff * im / (2 * q))
    return total / (4 * pi**3)


# ---------- test: Lindhard function and drag relation ----------
q0, nu0 = 1.3, 0.7


def occupied(x, p):
    gap = q0 * q0 / 2 + p * q0 * x
    return p * p * gap / (gap * gap + nu0 * nu0) / pi**2


chi_def = dblquad(occupied, 0, 1, -1, 1)[0]
chi_formula = float(chi(q0, nu0 / q0))
assert abs(chi_def - chi_formula) < 1e-8
b0 = q0 * q0 / 2
surface = quad(lambda x: (x * 2 * b0 / (b0**2 - (q0 * x - 1j * nu0) ** 2)
                          ).imag, -1, 1)[0] / (2 * pi**2)
h = 1e-4
boost = float(chi(q0, nu0 / q0 + h) - chi(q0, nu0 / q0 - h)) / (2 * h)
assert abs(surface - boost) < 1e-7
assert abs(surface - float(drag(q0, nu0))) < 1e-9

# ---------- test: delta term in the k-derivative of G ----------
# G = 1/(i w - v x), Gaussian test function, frequency integral first.
v_test, dr = 0.7, 0.1
weak = -v_test * quad(lambda a: np.cos(a)**2 / (
    v_test**2 * np.cos(a)**2 + np.sin(a)**2), 0, 2 * pi)[0]
x = np.exp(np.arange(-14, 2.5, dr))[:, None]
w = np.exp(np.arange(-30, 2.5, dr))[None, :]
kernel = (v_test**2 * x**2 - w**2) / (v_test**2 * x**2 + w**2) ** 2
inner = np.sum(w * np.exp(-w**2) * kernel, axis=1, keepdims=True)
function_part = 4 * v_test * dr**2 * np.sum(x * np.exp(-x**2) * inner)
delta_weight = weak - function_part
assert abs(delta_weight + 2 * pi) < 1e-4

# ---------- test: shift identity of the functional Sigma[G] ----------
# Periodic lattice of N momenta and N frequencies, arbitrary complex G.
N = 5
rng = np.random.default_rng(3)
G = rng.normal(size=(N, N)) + 1j * rng.normal(size=(N, N))
bare = rng.uniform(0.01, 0.03, N)


def moved(a, dk, dn):
    return np.roll(a, (-dk, -dn), (0, 1))


def frequency_shift(a):
    return np.array([np.roll(a[k], -k) for k in range(N)])


def medium(a):
    pol = np.array([[np.sum(a * moved(a, k, n)) for n in range(N)]
                    for k in range(N)])
    return bare[:, None] / (1 - bare[:, None] * pol)


def gw(a, inter):
    return -sum(inter[k, n] * moved(a, k, n)
                for k in range(N) for n in range(N))


def second_exchange(a):
    out = np.zeros((N, N), complex)
    for k in range(N):
        for p in range(N):
            for n in range(N):
                for l in range(N):
                    out += (bare[k] * bare[p] * moved(a, k, n)
                            * moved(a, k + p, n + l) * moved(a, p, l))
    return out


def mismatch(new, old):
    return np.max(abs(new - frequency_shift(old))) / np.max(abs(old))


Gs = frequency_shift(G)
gw_old = gw(G, medium(G))
err_gw = mismatch(gw(Gs, medium(Gs)), gw_old)
err_x2 = mismatch(second_exchange(Gs), second_exchange(G))
err_frozen = mismatch(gw(Gs, medium(G)), gw_old)
assert err_gw < 1e-10 and err_x2 < 1e-10
assert err_frozen > 1e-3

# ---------- main identity at five densities ----------
rows, worst = [], 0.0
for rs in (1, 2, 3, 4, 5):
    e2 = alpha * rs
    slope_e, slope_k = self_energy_slopes(e2)
    S, B = exchange_part(e2), medium_part(e2)
    worst = max(worst, abs(slope_e + slope_k - (S - B)))
    Z = 1 / (1 - slope_e)
    dyson = (1 - slope_e) / (1 + slope_k)
    shell = 1 / (1 + S - B)
    rows.append((rs, slope_e, slope_k, S, B, Z, dyson, shell))
    assert S > 0 and B > 0
    assert Z < 0.9
    # the G0W0 mass drifts upward at low density, so the claim is weaker there
    bound = 0.05 if rs <= 4 else 0.07
    assert abs(dyson - 1) < bound, (rs, dyson)
    # the mass shift is far smaller than a k-independent Sigma would give
    assert abs(dyson - 1) < 0.25 * (1 / Z - 1), (rs, dyson, Z)
assert worst < 1e-5, worst

# ---------- worked example ----------
rs, slope_e, slope_k, S, B, Z, dyson, shell = rows[3]
e2 = alpha * rs
om = 0.01
rate1 = sigma_imag(om, e2) / om
rate2 = sigma_imag(om / 2, e2) / (om / 2)
extrapolated = 2 * rate2 - rate1
# tolerance: omega^2 ln(omega) remainder of the extrapolation
assert abs(extrapolated - slope_e) < 2e-3, (extrapolated, slope_e)


def bare_exchange(qmin):
    f = lambda p: p * (1 - p * p / 2) * 4 * pi * e2 / p**2
    return quad(f, qmin, 2, limit=200)[0] / (4 * pi**2)


bare1, bare2 = bare_exchange(1e-2), bare_exchange(1e-3)
assert abs(bare2 - bare1 - e2 / pi * np.log(10)) < 1e-4
w_forward = float(screened(1e-6, 0.0, e2)) / pi**2
w_back = float(screened(2 - 1e-9, 0.0, e2)) / pi**2
a0 = const.physical_constants["Bohr radius"][0]
kf = 1 / (alpha * rs * a0)
ef = (const.hbar * kf) ** 2 / (2 * const.m_e) / const.e
v0 = const.hbar * kf / const.m_e

print("G0W0 electron gas; slopes, S, B, Z, masses dimensionless")
print("rs  dSig/dE  (m/kF)dSig/dk  S  B  Z  m*/m Dyson  m*/m on-shell")
for r in rows:
    print(f"{r[0]:d} " + " ".join(f"{val:9.5f}" for val in r[1:]))
print(f"largest |sum of slopes - (S-B)| (dimensionless): {worst:.1e}")
print("Worked example:")
print(f"rs (dimensionless): {rs}")
print(f"e^2 m/(hbar^2 kF) (dimensionless): {e2:.5f}")
print(f"kF (1/angstrom): {kf * 1e-10:.4f}")
print(f"Fermi energy of free electrons (eV): {ef:.4f}")
print(f"R = sum of slopes (dimensionless): {slope_e + slope_k:.5f}")
print(f"S - B (dimensionless): {S - B:.5f}")
print(f"Z*R (dimensionless): {Z * (slope_e + slope_k):.5f}")
print(f"1/Z, mass ratio if dSig/dk were zero: {1 / Z:.4f}")
print(f"m*/m from screened exchange alone, 1/(1+S): {1 / (1 + S):.4f}")
print(f"free Fermi velocity (m/s): {v0:.4e}")
print(f"quasiparticle velocity, Dyson (m/s): {v0 / dyson:.4e}")
print(f"N0*W static, q -> 0 (dimensionless): {w_forward:.4f}")
print(f"N0*W static, q = 2kF (dimensionless): {w_back:.4f}")
print(f"bare exchange S, cutoff q=0.01 kF: {bare1:.4f}")
print(f"bare exchange S, cutoff q=0.001 kF: {bare2:.4f}")
print("Checks:")
print(f"Im Sigma/omega at omega = {om} (2EF): {rate1:.5f}")
print(f"Im Sigma/omega at omega = {om / 2} (2EF): {rate2:.5f}")
print(f"extrapolated to omega = 0 (dimensionless): {extrapolated:.5f}")
print(f"chi at q={q0}, nu={nu0}, definition: {chi_def:.7f}")
print(f"chi at q={q0}, nu={nu0}, closed form: {chi_formula:.7f}")
print(f"Y from Fermi-surface integral: {surface:.7f}")
print(f"Y from q*dchi/dnu: {boost:.7f}")
print(f"delta weight in dG/dk divided by 2pi: {delta_weight/(2*pi):.6f}")
print(f"shift identity, relative error, GW: {err_gw:.1e}")
print(f"shift identity, relative error, 2nd exchange: {err_x2:.1e}")
print(f"shift identity, relative error, frozen W: {err_frozen:.3f}")
print("PASS")
```

Running it gives:

```
G0W0 electron gas; slopes, S, B, Z, masses dimensionless
rs  dSig/dE  (m/kF)dSig/dk  S  B  Z  m*/m Dyson  m*/m on-shell
1  -0.16268   0.19590   0.04970   0.01648   0.86008   0.97222   0.96785
2  -0.30856   0.31632   0.05043   0.04267   0.76420   0.99410   0.99229
3  -0.44364   0.41808   0.04566   0.07122   0.69270   1.01802   1.02623
4  -0.57065   0.51011   0.03971   0.10025   0.63668   1.04009   1.06444
5  -0.69126   0.59596   0.03374   0.12904   0.59128   1.05971   1.10534
largest |sum of slopes - (S-B)| (dimensionless): 6.4e-10
Worked example:
rs (dimensionless): 4
e^2 m/(hbar^2 kF) (dimensionless): 2.08425
kF (1/angstrom): 0.9067
Fermi energy of free electrons (eV): 3.1320
R = sum of slopes (dimensionless): -0.06054
S - B (dimensionless): -0.06054
Z*R (dimensionless): -0.03854
1/Z, mass ratio if dSig/dk were zero: 1.5706
m*/m from screened exchange alone, 1/(1+S): 0.9618
free Fermi velocity (m/s): 1.0496e+06
quasiparticle velocity, Dyson (m/s): 1.0092e+06
N0*W static, q -> 0 (dimensionless): 1.0000
N0*W static, q = 2kF (dimensionless): 0.4982
bare exchange S, cutoff q=0.01 kF: 2.8517
bare exchange S, cutoff q=0.001 kF: 4.3793
Checks:
Im Sigma/omega at omega = 0.01 (2EF): -0.56826
Im Sigma/omega at omega = 0.005 (2EF): -0.56945
extrapolated to omega = 0 (dimensionless): -0.57063
chi at q=1.3, nu=0.7, definition: 0.0343013
chi at q=1.3, nu=0.7, closed form: 0.0343013
Y from Fermi-surface integral: -0.0510722
Y from q*dchi/dnu: -0.0510722
delta weight in dG/dk divided by 2pi: -0.999999
shift identity, relative error, GW: 3.2e-16
shift identity, relative error, 2nd exchange: 8.6e-16
shift identity, relative error, frozen W: 0.896
PASS
```
